# Activation energy from a first-order hydrogen desorption peak: test program

```python
# Result under test: a first-order thermal desorption peak at temperature Tp,
# heating rate beta and constant prefactor nu has activation energy
#     E = k Tp W(nu Tp / beta),   W = principal Lambert function.
# The common shortcut is E = k Tp [ln(nu Tp / beta) - 3.64].
# Symbols: k Boltzmann constant (eV/K), x = E/(k Tp), c = fraction remaining.
# The kinetic equation itself is integrated to test the formulas. Other
# mechanisms are then simulated to size what the simple model neglects.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import lambertw, exp1

k = constants.k / constants.e
Tp, beta, nu = 600.0, 1.0, 1.0e13
grid = np.linspace(300.0, 850.0, 2751)


def redhead_energy(peak, prefactor, heating):
    return k * peak * lambertw(prefactor * peak / heating).real


def peak_position(T, y):
    """Maximum of a sampled curve, refined by a parabola."""
    i = int(np.argmax(y))
    a, b, c = y[i - 1], y[i], y[i + 1]
    return T[i] + 0.5 * (T[1] - T[0]) * (a - c) / (a - 2 * b + c)


def full_width(T, y):
    """Full width at half maximum, by linear interpolation."""
    half = 0.5 * y.max()
    above = np.flatnonzero(y >= half)
    i, j = above[0], above[-1]
    left = T[i - 1] + (half - y[i - 1]) / (y[i] - y[i - 1]) * (T[i] - T[i - 1])
    right = T[j] + (half - y[j]) / (y[j + 1] - y[j]) * (T[j + 1] - T[j])
    return right - left


def integrate_kinetics(energy, prefactor, heating, order=1, start=1.0):
    """Solve the rate equation; return remaining fraction and release rate."""
    def slope(T, c):
        return -(prefactor / heating) * np.exp(-energy / (k * T)) * c**order
    sol = solve_ivp(slope, (grid[0], grid[-1]), [start], method="LSODA",
                    t_eval=grid, rtol=1e-10, atol=1e-14, max_step=2.0)
    assert sol.success
    c = sol.y[0]
    return c, -heating * slope(grid, c)


def simulated_peak(*args, **kwargs):
    return peak_position(grid, integrate_kinetics(*args, **kwargs)[1])


def energy_for_peak(peak, prefactor, heating, order=1):
    """Search the energy whose simulated peak falls at the given place."""
    return brentq(lambda e: simulated_peak(e, prefactor, heating, order)
                  - peak, 1.45, 1.95, xtol=1e-8)


def superposed_rate(energies, weights, prefactor):
    """First-order release from independent sites, by quadrature."""
    rate = np.zeros_like(grid)
    for energy, weight in zip(energies, weights):
        constant = prefactor * np.exp(-energy / (k * grid))
        lost = cumulative_trapezoid(constant / beta, grid, initial=0.0)
        rate += weight * constant * np.exp(-lost)
    return rate


# Main result: direct search against the closed formula
E = redhead_energy(Tp, nu, beta)
x = E / (k * Tp)
E_search = energy_for_peak(Tp, nu, beta)
assert abs(E_search - E) < 2e-5
log_arg = np.log(nu * Tp / beta)
E_short = k * Tp * (log_arg - 3.64)
assert abs((E_short - E_search) - k * Tp * (np.log(x) - 3.64)) < 2e-5

# Remaining fraction, single maximum, independence of initial amount
remaining, rate = integrate_kinetics(E, nu, beta)
left_sim = np.interp(Tp, grid, remaining)
left_formula = np.exp(-x * (1 - x * np.exp(x) * exp1(x)))
assert abs(left_sim - left_formula) < 1e-5
single = superposed_rate([E], [1.0], nu)
visible = single[single > 1e-12 * single.max()]
assert np.count_nonzero(np.diff(np.sign(np.diff(visible)))) == 1
assert abs(simulated_peak(E, nu, beta, start=0.1) - Tp) < 0.01

# Sensitivities against energies found by simulation
per_log = k * Tp * x / (1 + x)
per_kelvin = k * x * (x + 2) / (x + 1)
d_log = 0.1
slope_nu = (energy_for_peak(Tp, nu * np.exp(d_log), beta)
            - energy_for_peak(Tp, nu * np.exp(-d_log), beta)) / (2 * d_log)
slope_T = (energy_for_peak(Tp + 2, nu, beta)
           - energy_for_peak(Tp - 2, nu, beta)) / 4
assert abs(slope_nu / per_log - 1) < 2e-3
assert abs(slope_T / per_kelvin - 1) < 2e-3

# Width: the relative error of the limiting law must fall as 1/x
s_low = -lambertw(-0.5 / np.e, 0).real
s_high = -lambertw(-0.5 / np.e, -1).real
width_constant = np.log(s_high / s_low)
width = full_width(grid, rate)
width_limit = width_constant * Tp / x
x2 = 2 * x
narrow = superposed_rate([x2 * k * Tp], [1.0], beta * x2 * np.exp(x2) / Tp)
error_1 = width / width_limit - 1
error_2 = full_width(grid, narrow) / (width_constant * Tp / x2) - 1
assert abs(error_1) < 0.06 and 0.35 < error_2 / error_1 < 0.65

# Two heating rates recover both energy and prefactor
b1, b2 = 0.1, 10.0
T1, T2 = simulated_peak(E, nu, b1), simulated_peak(E, nu, b2)


def two_rate_energy(Ta, Tb):
    return k * np.log((b2 / Tb**2) / (b1 / Ta**2)) / (1 / Ta - 1 / Tb)


E_two = two_rate_energy(T1, T2)
nu_two = b1 * E_two / (k * T1**2) * np.exp(E_two / (k * T1))
assert abs(E_two - E) < 2e-4 and abs(np.log(nu_two / nu)) < 0.01
E_two_error = two_rate_energy(T1, T2 + 1.0) - E_two

# Second-order release with the same prefactor at full loading (c = 1)
E_second = energy_for_peak(Tp, nu, beta, order=2)
rate_second = integrate_kinetics(E_second, nu, beta, order=2)[1]
width_second = full_width(grid, rate_second)
T_second_low = simulated_peak(E_second, nu, beta, order=2, start=0.1)
assert abs(E_second - E) < 0.01 and T_second_low > Tp + 20
assert width_second > 1.2 * width

# Gaussian spread of release energies in a disordered film
disorder = []
for sigma in (0.05, 0.10):
    z = np.linspace(-4, 4, 161)
    w = np.exp(-z**2 / 2)
    mixed = superposed_rate(E + sigma * z, w / w.sum(), nu)
    T_mix = peak_position(grid, mixed)
    bias = redhead_energy(T_mix, nu, beta) - E
    disorder.append((sigma, T_mix, full_width(grid, mixed), bias))
    assert -0.06 < bias < 0 and disorder[-1][2] > width

# Lag of a pumped chamber: exponential memory of the release rate
pump_time = 0.5
nodes, weights = np.polynomial.laguerre.laggauss(12)
spline = CubicSpline(grid, rate)
late = grid[(grid > 500) & (grid < 700)]
signal = sum(w * spline(late - beta * pump_time * u)
             for u, w in zip(nodes, weights))
lag_shift = peak_position(late, signal) - Tp
assert abs(lag_shift / (beta * pump_time) - 1) < 0.05

# Diffusion-controlled release: blocked substrate side, absorbing surface
thickness_nm, D0 = 50.0, 1.0e-3
L_cm = thickness_nm * 1e-7
nu_diff = np.pi**2 * D0 / (4 * L_cm**2)
E_diff = redhead_energy(Tp, nu_diff, beta)
cells = 100
diagonal = -2.0 * np.ones(cells)
diagonal[0], diagonal[-1] = -3.0, -1.0
content = np.ones(cells)
totals = [content.mean()]
middle = 0.5 * (grid[1:] + grid[:-1])
dT = grid[1] - grid[0]
for T in middle:
    g = 0.5 * dT / beta * D0 * np.exp(-E_diff / (k * T)) * (cells / L_cm)**2
    change = diagonal * content
    change[1:] += content[:-1]
    change[:-1] += content[1:]
    bands = np.full((3, cells), -g)
    bands[1] = 1 - g * diagonal
    content = solve_banded((1, 1), bands, content + g * change)
    totals.append(content.mean())
rate_diff = -beta * np.diff(totals) / dT
T_diff = peak_position(middle, rate_diff)
width_diff = full_width(middle, rate_diff)
assert abs(T_diff - Tp) < 0.5
assert width_diff > 1.2 * width

print(f"Peak temperature: {Tp:.1f} K")
print(f"Heating rate: {beta:.1f} K/s")
print(f"Assumed prefactor: {nu:.2e} 1/s")
print(f"Attempt scale kT/h at peak: {constants.k*Tp/constants.h:.2e} 1/s")
print(f"Thermal energy kTp: {k*Tp:.6f} eV")
print(f"ln(nu Tp/beta): {log_arg:.4f} (dimensionless)")
print(f"x = E/kTp: {x:.4f} (dimensionless)")
print(f"ln x: {np.log(x):.4f} (dimensionless)")
print(f"Energy, Lambert formula: {E:.5f} eV")
print(f"Energy, search on integrated kinetics: {E_search:.5f} eV")
print(f"Energy, in kJ/mol: {E*constants.e*constants.N_A/1e3:.1f} kJ/mol")
print(f"Energy, 3.64 shortcut: {E_short:.5f} eV")
print(f"Shortcut minus root: {E_short-E:.5f} eV")
print(f"Same gap as peak shift: {(E_short-E)/per_kelvin:.2f} K")
print(f"x where shortcut is exact: {np.exp(3.64):.2f} (dimensionless)")
print(f"Fraction left at peak: {left_formula:.4f} (dimensionless)")
print(f"dE/dTp: {1e3*per_kelvin:.3f} meV/K")
print(f"dE/d ln nu: {per_log:.5f} eV")
print(f"dE per decade of nu: {per_log*np.log(10):.4f} eV")
for trial in (1e12, 1e14):
    print(f"Energy if nu = {trial:.0e} 1/s: "
          f"{redhead_energy(Tp, trial, beta):.4f} eV")
print(f"Width constant: {width_constant:.4f} (dimensionless)")
print(f"Width, limiting law: {width_limit:.2f} K")
print(f"Width, integrated kinetics: {width:.2f} K")
print(f"Width deviation from limiting law at x: {100*error_1:.2f} %")
print(f"Width deviation from limiting law at 2x: {100*error_2:.2f} %")
print(f"Peak at {b1:.1f} K/s: {T1:.2f} K")
print(f"Peak at {b2:.1f} K/s: {T2:.2f} K")
print(f"Energy from two rates: {E_two:.4f} eV")
print(f"Prefactor from two rates: {nu_two:.3e} 1/s")
print(f"Two-rate energy change, upper peak +1 K: {E_two_error:.4f} eV")
print(f"Second-order energy for same peak: {E_second:.4f} eV")
print(f"Second-order width: {width_second:.2f} K")
print(f"Second-order peak, tenth of loading: {T_second_low:.2f} K")
for sigma, T_mix, w_mix, bias in disorder:
    print(f"Disorder {sigma:.2f} eV: peak {T_mix:.2f} K, "
          f"width {w_mix:.2f} K, energy bias {bias:.4f} eV")
print(f"Pumping time constant: {pump_time:.2f} s")
print(f"Pumping lag of peak: {lag_shift:.3f} K")
print(f"Pumping lag as energy: {1e3*lag_shift*per_kelvin:.2f} meV")
print(f"Film thickness: {thickness_nm:.1f} nm")
print(f"Diffusion prefactor D0: {D0:.1e} cm2/s")
print(f"Effective diffusion prefactor: {nu_diff:.3e} 1/s")
print(f"Energy if diffusion controls: {E_diff:.4f} eV")
print(f"Diffusion energy minus first-order energy: {E_diff-E:.4f} eV")
print(f"Diffusion simulation peak: {T_diff:.2f} K")
print(f"Diffusion simulation width: {width_diff:.2f} K")
print("ALL CHECKS PASSED")
```

Output:

```
Peak temperature: 600.0 K
Heating rate: 1.0 K/s
Assumed prefactor: 1.00e+13 1/s
Attempt scale kT/h at peak: 1.25e+13 1/s
Thermal energy kTp: 0.051704 eV
ln(nu Tp/beta): 36.3305 (dimensionless)
x = E/kTp: 32.8389 (dimensionless)
ln x: 3.4916 (dimensionless)
Energy, Lambert formula: 1.69790 eV
Energy, search on integrated kinetics: 1.69790 eV
Energy, in kJ/mol: 163.8 kJ/mol
Energy, 3.64 shortcut: 1.69023 eV
Shortcut minus root: -0.00767 eV
Same gap as peak shift: -2.63 K
x where shortcut is exact: 38.09 (dimensionless)
Fraction left at peak: 0.3890 (dimensionless)
dE/dTp: 2.913 meV/K
dE/d ln nu: 0.05018 eV
dE per decade of nu: 0.1155 eV
Energy if nu = 1e+12 1/s: 1.5825 eV
Energy if nu = 1e+14 1/s: 1.8135 eV
Width constant: 2.4464 (dimensionless)
Width, limiting law: 44.70 K
Width, integrated kinetics: 42.93 K
Width deviation from limiting law at x: -3.96 %
Width deviation from limiting law at 2x: -2.05 %
Peak at 0.1 K/s: 562.74 K
Peak at 10.0 K/s: 642.37 K
Energy from two rates: 1.6979 eV
Prefactor from two rates: 1.000e+13 1/s
Two-rate energy change, upper peak +1 K: -0.0197 eV
Second-order energy for same peak: 1.7006 eV
Second-order width: 60.77 K
Second-order peak, tenth of loading: 642.24 K
Disorder 0.05 eV: peak 595.69 K, width 60.14 K, energy bias -0.0125 eV
Disorder 0.10 eV: peak 592.73 K, width 93.09 K, energy bias -0.0212 eV
Pumping time constant: 0.50 s
Pumping lag of peak: 0.494 K
Pumping lag as energy: 1.44 meV
Film thickness: 50.0 nm
Diffusion prefactor D0: 1.0e-03 cm2/s
Effective diffusion prefactor: 9.870e+07 1/s
Energy if diffusion controls: 1.1233 eV
Diffusion energy minus first-order energy: -0.5746 eV
Diffusion simulation peak: 599.87 K
Diffusion simulation width: 73.72 K
ALL CHECKS PASSED
```
